# Why an effusion cell's flux starts high when its shutter opens: a numerical check

```python
"""Flux transient of an effusion cell after its shutter opens.

Result under test: a closed shutter returns a fraction r of the melt's net
emission. Opening it removes the heat dQ = r*A*eps*sigma*(T0^4-Tc^4), so at
fixed heater temperature the melt cools by dT = dQ/K with time constant
tau = C/K, where
K = 4*sigma*T0^3*(B+A*eps), and the flux follows
J(t)/J_final = exp(beta*dT/T0*exp(-t/tau)), beta = L/(k*T0) - 1/2.
A: melt area, eps: melt emissivity, B: effective heater exchange area,
C: heat capacity of melt and crucible, T0: closed-shutter melt temperature,
Tc: temperature of the surroundings, L: latent heat per atom.
SI units inside; material data are rough typical values for praseodymium.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

sigma, kB = sc.Stefan_Boltzmann, sc.k
T0, Tc = 1500.0, 300.0
a_melt, a_shut, gap = 0.015, 0.016, 0.010
eps, eps_front, eps_back = 0.30, 0.25, 0.25
B = 6.0e-4
depth, density, c_melt, k_melt = 0.005, 6500.0, 300.0, 20.0
C_crucible = 12.0
latent = 3.4 * sc.eV
p0 = 1.0e-4 * sc.torr
atom_mass = 140.9 * sc.atomic_mass
L_sub, r_sub = 0.20, 0.025
A, A_shut = np.pi * a_melt**2, np.pi * a_shut**2


def disc_exchange(a, b, h):
    """Area times view factor of coaxial discs, from the common sphere."""
    z1 = (h * h + b * b - a * a) / (2 * h)
    z2 = h - z1
    radius = np.sqrt(a * a + z1 * z1)
    return np.pi * (radius - z1) * (radius - z2)


def gauss(n, upper):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


# View factor: sphere construction against direct quadrature
exchange = disc_exchange(a_melt, a_shut, gap)
F12, F21 = exchange / A, exchange / A_shut
x, wx = gauss(40, a_melt)
y, wy = gauss(40, a_shut)
phi = 2 * np.pi * np.arange(128) / 128
X, Y, P = x[:, None, None], y[None, :, None], phi[None, None, :]
kernel = gap**2 / (np.pi * (gap**2 + X**2 + Y**2 - 2*X*Y*np.cos(P))**2)
inner = kernel.sum(axis=2) * 2 * np.pi / 128
exchange_quad = 2 * np.pi * (wx * x) @ inner @ (wy * y)
assert abs(exchange_quad / exchange - 1) < 1e-7


def network(front, back, floating=True):
    """Radiosities for unit net black emission of the melt.
    Returns returned fraction, melt and shutter radiosity, shutter emission."""
    M = np.array([[1.0, -(1 - eps) * F12, 0.0],
                  [-(1 - front) * F21, 1.0, -front],
                  [front * F21, 0.0, -(front + back)]])
    if not floating:
        M[2] = [0.0, 0.0, 1.0]
    j1, j2, ws = np.linalg.solve(M, [eps, 0.0, 0.0])
    return 1 - (j1 - F12 * j2) / eps, j1, j2, ws


def return_formula(R):
    g = F12 * F21 * R
    return eps * g / (1 - (1 - eps) * g)


R_float = 1 - eps_front * eps_back / (eps_front + eps_back)
r = return_formula(R_float)
r_net, j1, j2, ws = network(eps_front, eps_back)
assert abs(r / r_net - 1) < 1e-10
escaped = A*(1-F12)*j1 + A_shut*(1-F21)*j2 + A_shut*eps_back*ws
assert abs(escaped / (A * eps * (1 - r)) - 1) < 1e-10
r_cold = return_formula(1 - eps_front)
assert abs(r_cold / network(eps_front, eps_back, False)[0] - 1) < 1e-10
# A cold black shutter blocks atoms but returns no radiation
assert abs(network(1.0, 1.0, False)[0]) < 1e-12


def ring_return(n):
    """Returned fraction with radiosity resolved in rings, shutter isothermal."""
    ea, eb = np.linspace(0, a_melt, n + 1), np.linspace(0, a_shut, n + 1)
    E = disc_exchange(ea[:, None], eb[None, :], gap)
    E = np.diff(np.diff(E, axis=0), axis=1)
    Am, As = np.pi * np.diff(ea**2), np.pi * np.diff(eb**2)
    Fms, Fsm = E / Am[:, None], E.T / As[:, None]
    M = np.eye(2 * n + 1)
    M[:n, n:2*n] = -(1 - eps) * Fms
    M[n:2*n, :n] = -(1 - eps_front) * Fsm
    M[n:2*n, -1] = -eps_front
    M[-1, :n] = eps_front * (As @ Fsm)
    M[-1, -1] = -(eps_front + eps_back) * As.sum()
    rhs = np.zeros(2 * n + 1)
    rhs[:n] = eps
    s = np.linalg.solve(M, rhs)
    return 1 - Am @ (s[:n] - Fms @ s[n:2*n]) / (eps * A)


r_ring_coarse, r_ring = ring_return(20), ring_return(40)
assert abs(r_ring / r_ring_coarse - 1) < 0.005
assert abs(r_ring / r - 1) < 0.10

# Linearised lumped heat balance
q0 = sigma * (T0**4 - Tc**4)
dQ = r * A * eps * q0
G_heater = 4 * sigma * T0**3 * B
K_rad = 4 * sigma * T0**3 * A * eps
K = G_heater + K_rad
C_melt = density * A * depth * c_melt
C = C_melt + C_crucible
dT, tau = dQ / K, C / K
beta = latent / (kB * T0) - 0.5
overshoot = np.exp(beta * dT / T0) - 1


def evaporation_flux(T):
    p = p0 * np.exp(-latent / kB * (1 / T - 1 / T0))
    return p / np.sqrt(2 * np.pi * atom_mass * kB * T)


step = 0.01
beta_num = T0 * (np.log(evaporation_flux(T0 + step))
                 - np.log(evaporation_flux(T0 - step))) / (2 * step)
assert abs(beta_num / beta - 1) < 1e-6


def open_shutter(fraction, fixed_power=False):
    """Full fourth-power balance, started from the closed steady state."""
    closed_loss = A * eps * (1 - fraction) * q0
    Th4 = T0**4 + closed_loss / (B * sigma)

    def rhs(t, T):
        supply = closed_loss if fixed_power else B * sigma * (Th4 - T**4)
        return (supply - A * eps * sigma * (T**4 - Tc**4)) / C
    t_end = 20 * C / (K_rad if fixed_power else K)
    sol = solve_ivp(rhs, (0, t_end), [T0], method="DOP853",
                    rtol=1e-10, atol=1e-9, dense_output=True)
    assert sol.success
    return (lambda t: sol.sol(t)[0]), sol.y[0, -1], t_end, Th4**0.25


T_of_t, T_final, t_end, T_heater = open_shutter(r_net)
drop_full = T0 - T_final
tau_full = brentq(lambda t: T_of_t(t) - T_final - drop_full / np.e, 0, t_end)
J0, J_final = evaporation_flux(T0), evaporation_flux(T_final)
overshoot_full = J0 / J_final - 1
assert abs(drop_full / dT - 1) < 0.02
assert abs(tau_full / tau - 1) < 0.03
times = np.linspace(0, 6 * tau, 200)
ratio_full = evaporation_flux(T_of_t(times)) / J_final
ratio_lin = np.exp(beta * dT / T0 * np.exp(-times / tau))
curve_error = np.max(np.abs(ratio_full - ratio_lin))
assert curve_error < 0.005          # second-order terms of the expansion
assert np.all(np.diff(ratio_full) < 0)

small = 1e-3 * tau
slope_full = np.log(evaporation_flux(T_of_t(small)) / J0) / small
slope = -beta * dQ / (C * T0)
assert abs(slope_full / slope - 1) < 2e-3

# Halving the return must quarter the error of the linearised drop
drop_half = T0 - open_shutter(r_net / 2)[1]
error_ratio = (drop_full - dT) / (drop_half - dT / 2)
assert 3.8 < error_ratio < 4.2

# Fixed heater power, all of it reaching the crucible at once: the heater's
# own heat capacity, which would lengthen the transient, is neglected
Tp_of_t, T_power, tp_end, _ = open_shutter(r_net, True)
drop_power = T0 - T_power
drop_power_lin, tau_power = dQ / K_rad, C / K_rad
assert abs(drop_power / drop_power_lin - 1) < 0.06
tau_power_full = brentq(lambda t: Tp_of_t(t) - T_power - drop_power / np.e,
                        0, tp_end)
assert abs(tau_power_full / tau_power - 1) < 0.08
overshoot_power = J0 / evaporation_flux(T_power) - 1


def conducting_melt(n):
    """Linear response of a melt slab heated only through its base.
    Returns surface drop, slowest time constant, slow share of the drop."""
    g = k_melt * A * n / depth
    cap = np.full(n + 1, C_melt / n)
    cap[[0, -1]] *= 0.5
    cap[0] += C_crucible
    M = np.zeros((n + 1, n + 1))
    for i in range(n):
        M[i:i+2, i:i+2] += g * np.array([[1, -1], [-1, 1]])
    M[0, 0] += G_heater
    M[-1, -1] += K_rad
    load = np.zeros(n + 1)
    load[-1] = dQ
    surface = np.linalg.solve(M, load)[-1]
    rate, mode = eigh(M, np.diag(cap))
    return surface, 1 / rate[0], mode[-1, 0]**2 / rate[0] * dQ / surface


_, tau_slab_coarse, _ = conducting_melt(20)
drop_slab, tau_slab, slow_share = conducting_melt(40)
series = 1 / (1 / G_heater + depth / (k_melt * A))
assert abs(drop_slab / (dQ / (K_rad + series)) - 1) < 1e-8
assert abs(tau_slab / tau_slab_coarse - 1) < 1e-3
assert abs(drop_slab / dT - 1) < 0.20
overshoot_slab = np.exp(beta * drop_slab / T0) - 1

# Evaporative cooling and beam flux on the axis of the substrate
evap_heat = J0 * A * latent
evap_conductance = evap_heat * beta / T0
assert evap_conductance < 0.01 * K
beam_factor = a_melt**2 / (L_sub**2 + a_melt**2)
beam_quad = np.sum(wx * 2 * x * L_sub**2 / (L_sub**2 + x**2)**2)
assert abs(beam_quad / beam_factor - 1) < 1e-10
shadow_radius = a_melt + (r_sub - a_melt) * gap / L_sub
assert a_shut > shadow_radius
T_shutter = (ws * q0 / sigma + Tc**4)**0.25

print(f"Melt T0, surroundings Tc: {T0:.0f}, {Tc:.0f} K")
print(f"Melt radius, shutter radius, gap: {a_melt*100:.1f}, "
      f"{a_shut*100:.1f}, {gap*100:.1f} cm")
print(f"Emissivity melt, shutter front, back: {eps}, {eps_front}, {eps_back}")
print(f"Melt area A, heater exchange area B: {A*1e4:.3f}, {B*1e4:.3f} cm2")
print(f"Melt depth: {depth*100:.2f} cm; density: {density/1000:.2f} g/cm3")
print(f"Melt specific heat: {c_melt/1000:.2f} J/(g K)")
print(f"Melt thermal conductivity: {k_melt/100:.2f} W/(cm K)")
print(f"Latent heat: {latent/sc.eV:.2f} eV/atom; "
      f"atomic mass: {atom_mass/sc.atomic_mass:.1f} u")
print(f"Vapour pressure at T0: {p0/sc.torr:.1e} Torr")
print(f"Substrate distance, radius: {L_sub*100:.1f}, {r_sub*100:.1f} cm")
print(f"Shutter radius needed to shade substrate: {shadow_radius*100:.2f} cm")
print(f"View factors F12, F21: {F12:.4f}, {F21:.4f}; product {F12*F21:.4f}")
print(f"Shutter return R, warm and cold: {R_float:.3f}, {1-eps_front:.3f}")
print(f"Returned fraction r, warm shutter: {r:.4f}")
print(f"Returned fraction r, cold shutter (reflection only): {r_cold:.4f}")
print(f"Steady closed-shutter temperature of shutter: {T_shutter:.0f} K")
print(f"Net melt emission, open, at T0: {A*eps*q0:.2f} W")
print(f"Lost radiation return dQ: {dQ:.3f} W")
print(f"Heater temperature: {T_heater:.1f} K")
print(f"Conductance heater, melt radiation, sum K: {G_heater:.4f}, "
      f"{K_rad:.4f}, {K:.4f} W/K")
print(f"Heat capacity melt, crucible, sum C: {C_melt:.2f}, "
      f"{C_crucible:.2f}, {C:.2f} J/K")
print(f"Temperature drop, linear and full: {dT:.3f}, {drop_full:.3f} K")
print(f"Time constant, linear and full 1/e time: {tau:.2f}, {tau_full:.2f} s")
print(f"Flux exponent beta: {beta:.3f}")
print(f"Overshoot, linear balance and full: {100*overshoot:.2f}, "
      f"{100*overshoot_full:.2f} %")
print(f"Initial flux slope, linear: {100*slope:.3f} %/s")
for t in (10.0, 30.0, 60.0, 120.0):
    lin = np.exp(beta * dT / T0 * np.exp(-t / tau)) - 1
    full = evaporation_flux(T_of_t(t)) / J_final - 1
    print(f"Excess flux at {t:.0f} s, linear and full: "
          f"{100*lin:.2f}, {100*full:.2f} %")
print(f"Largest error of linear flux ratio: {curve_error:.5f}")
print(f"Error ratio of drop when r is halved: {error_ratio:.3f}")
print(f"Beam flux at substrate, initial: {J0*beam_factor/1e4:.3e} /(cm2 s)")
print(f"Beam flux at substrate, final: {J_final*beam_factor/1e4:.3e} /(cm2 s)")
print(f"Fixed power: drop linear, full: {drop_power_lin:.2f}, "
      f"{drop_power:.2f} K")
print(f"Fixed power: time constant linear, full: {tau_power:.1f}, "
      f"{tau_power_full:.1f} s")
print(f"Fixed power: overshoot, full: {100*overshoot_power:.1f} %")
print(f"Ring-resolved r: {r_ring:.4f}; change from uniform: "
      f"{100*(r_ring/r-1):.2f} %")
print(f"Ring mesh shift of r, 20 to 40 rings: "
      f"{100*(r_ring/r_ring_coarse-1):.4f} %")
print(f"Conducting melt: surface drop {drop_slab:.3f} K, "
      f"overshoot {100*overshoot_slab:.2f} %")
print(f"Conducting melt: slow time constant {tau_slab:.2f} s, "
      f"fast share of drop {100*(1-slow_share):.1f} %")
print(f"Slab mesh shift of time constant, 20 to 40 cells: "
      f"{tau_slab-tau_slab_coarse:.1e} s")
print(f"Evaporative heat loss: {evap_heat:.4f} W")
print(f"Evaporative conductance / K: {100*evap_conductance/K:.3f} %")
print("no test failed")
```

Printed output:

```
Melt T0, surroundings Tc: 1500, 300 K
Melt radius, shutter radius, gap: 1.5, 1.6, 1.0 cm
Emissivity melt, shutter front, back: 0.3, 0.25, 0.25
Melt area A, heater exchange area B: 7.069, 6.000 cm2
Melt depth: 0.50 cm; density: 6.50 g/cm3
Melt specific heat: 0.30 J/(g K)
Melt thermal conductivity: 0.20 W/(cm K)
Latent heat: 3.40 eV/atom; atomic mass: 140.9 u
Vapour pressure at T0: 1.0e-04 Torr
Substrate distance, radius: 20.0, 2.5 cm
Shutter radius needed to shade substrate: 1.55 cm
View factors F12, F21: 0.5637, 0.4954; product 0.2792
Shutter return R, warm and cold: 0.875, 0.750
Returned fraction r, warm shutter: 0.0884
Returned fraction r, cold shutter (reflection only): 0.0736
Steady closed-shutter temperature of shutter: 824 K
Net melt emission, open, at T0: 60.78 W
Lost radiation return dQ: 5.374 W
Heater temperature: 1608.3 K
Conductance heater, melt radiation, sum K: 0.4593, 0.1623, 0.6216 W/K
Heat capacity melt, crucible, sum C: 6.89, 12.00, 18.89 J/K
Temperature drop, linear and full: 8.645, 8.721 K
Time constant, linear and full 1/e time: 30.39, 30.76 s
Flux exponent beta: 25.804
Overshoot, linear balance and full: 16.03, 16.29 %
Initial flux slope, linear: -0.489 %/s
Excess flux at 10 s, linear and full: 11.30, 11.53 %
Excess flux at 30 s, linear and full: 5.70, 5.88 %
Excess flux at 60 s, linear and full: 2.09, 2.19 %
Excess flux at 120 s, linear and full: 0.29, 0.31 %
Largest error of linear flux ratio: 0.00254
Error ratio of drop when r is halved: 4.027
Beam flux at substrate, initial: 4.274e+13 /(cm2 s)
Beam flux at substrate, final: 3.675e+13 /(cm2 s)
Fixed power: drop linear, full: 33.11, 34.26 K
Fixed power: time constant linear, full: 116.4, 122.0 s
Fixed power: overshoot, full: 82.8 %
Ring-resolved r: 0.0945; change from uniform: 6.92 %
Ring mesh shift of r, 20 to 40 rings: 0.0241 %
Conducting melt: surface drop 9.640 K, overshoot 18.04 %
Conducting melt: slow time constant 30.50 s, fast share of drop 12.9 %
Slab mesh shift of time constant, 20 to 40 cells: 1.4e-04 s
Evaporative heat loss: 0.0294 W
Evaporative conductance / K: 0.081 %
no test failed
```
